What limits the electron density at the centre of an undoped gate-all-around nanosheet?

I am modelling a long-channel transistor whose body is an undoped silicon sheet, 40 nm wide and 10 nm thick, with the gate on all four faces, at 300 K. If I keep raising the gate voltage, does the electron density at the centre of the cross-section keep rising, or does it level off? If it levels off, at what value? I have also seen a formula for right-angled corners in which the density goes as 1/x² + 1/y². Can I put the centre of the sheet into that?

ANSWER

It levels off. In the model below the centre density stays under 3.30 × 10¹⁸ cm⁻³ at every gate voltage and tends to that value as the drive grows. The corner formula gives a lower estimate of this limit, and at the centre it is too small by a factor of 2.32. The problems below build this up one step at a time.

Premises and conventions

• The potential ψ varies so slowly along the channel that its second derivative in that direction is dropped. What remains is a problem in the cross-section, with coordinates x and y, and z = x + iy.
• The body has no dopants or other fixed charge, holes are left out, and the permittivity ε is uniform.
• Electrons follow classical Boltzmann statistics in the local potential, and their quasi-Fermi level is constant over the cross-section.
• q is the positive elementary charge and n the electron density, which is positive, and finite and continuous up to the surface of the body.
• "Infinite gate drive" means that the density grows without limit at every point of the surface.

PROBLEM 1. Remove the material constants from the Poisson-Boltzmann equation.

Solution. Boltzmann statistics give n = n₀ exp(qψ/kT), with n₀ constant over the section. The charge density is −qn, so Poisson's equation reads

∇²ψ = qn/ε.

Since ln n = ln n₀ + qψ/kT, it follows that

∇² ln n = q²n/(εkT).

Now write n = Aλ² with A = 2εkT/q². The left side becomes 2∇² ln λ and the right side 2λ², hence

∇² ln λ = λ².  (1)

This is Liouville's equation. Here λ is an inverse length, and so is A. With the relative permittivity of silicon, 11.7 (compiled value, Ioffe Institute, 300 K), A = 0.0334 nm⁻¹ at the temperature of the question.

PROBLEM 2. Show that every analytic function f(z) with |f| < 1 and f′ ≠ 0 supplies a solution of (1).

Solution. The solution is

λ = 2|f′|/(1 − |f|²).  (2)

To check it, use ∇² = 4 ∂²/∂z∂z̄. The term ln|f′| is harmonic and drops out. For the rest, with f̄ the complex conjugate of f,

−∂²/∂z∂z̄ ln(1 − f f̄) = |f′|²/(1 − |f|²)².

Multiplying by 4 gives ∇² ln λ = 4|f′|²/(1 − |f|²)² = λ².

A second form is handy when a function g maps into the upper half-plane, Im g > 0. Put f = (g − i)/(g + i). Then 1 − |f|² = 4 Im g/|g + i|² and |f′| = 2|g′|/|g + i|², so that

λ = |g′|/Im g.  (3)

PROBLEM 3. Find an upper bound on the density that holds at any bias.

Solution. Let the section be simply connected and not the whole plane. By the Riemann mapping theorem there is a one-to-one analytic map z = F(t) from the unit disc |t| < 1 onto it. Taking f as the inverse of F in (2) gives

λ_P = 2/[(1 − |t|²)|F′(t)|].  (4)

This is the Poincaré metric density of the section, normalised to curvature −1. The claim is that any solution λ of (1) in the section obeys λ ≤ λ_P.

Carry λ over to the disc by μ(t) = λ(F(t)) |F′(t)|. The Laplacian in t is |F′|² times the Laplacian in z, and ln|F′| is harmonic, so μ satisfies (1) in the variable t. Compare it with

D(t) = 2R/(R² − |t|²), where R < 1,

which is solution (2) for f = t/R.

On the closed disc |t| ≤ R the function μ is bounded, while D goes to infinity at the rim. So ln μ − ln D has its maximum at an inner point. The Laplacian cannot be positive there, and by (1) it equals μ² − D². Therefore μ ≤ D at the maximum, and so μ ≤ D throughout |t| < R. Letting R go to 1 gives μ ≤ 2/(1 − |t|²), and carrying this back to the section gives λ ≤ λ_P. In terms of density,

n ≤ (2εkT/q²) λ_P².  (5)

Gate voltage, work function and insulator thickness do not appear in (5). They act through the conditions at the surface, and the proof used none of these.

A corollary will be useful. If a section S lies inside a larger section S′, the metric density of S′ is a solution of (1) in S. So it cannot exceed the metric density of S. Shrinking a section cannot lower λ_P at a point that stays inside.

PROBLEM 4. Show that a rectangular body reaches the bound at infinite gate drive.

Solution. First a comparison rule. Let λ₁ and λ₂ be solutions of (1), both positive and continuous up to the surface, with λ₁ ≥ λ₂ on the surface. Then λ₁ ≥ λ₂ inside as well. Otherwise ln λ₁ − ln λ₂ would have a negative minimum at an inner point. Its Laplacian could not be negative there, yet it equals λ₁² − λ₂² < 0, a contradiction.

Now place the origin at the centre of the rectangle and magnify the rectangle by a factor s > 1. The metric density of the magnified section is

λ_s(z) = (1/s) λ_P(z/s).

The original rectangle, surface included, lies inside the magnified one, so λ_s is finite on it. When the gate drive is large enough, the actual λ exceeds λ_s everywhere on the surface. By the comparison rule and Problem 3,

λ_s ≤ λ ≤ λ_P inside the body.

This works for every s > 1, and λ_s tends to λ_P as s tends to 1. Hence at infinite gate drive

n = (2εkT/q²) λ_P².  (6)

The electrostatic problem has become a problem of conformal mapping.

PROBLEM 5. Find the limiting density in a wedge of opening angle a, and say what it means for a corner of the sheet.

Solution. Use polar coordinates with 0 < θ < a. The function g = z^(π/a) maps the wedge onto the upper half-plane. Here |g′| = (π/a) r^(π/a − 1) and Im g = r^(π/a) sin(πθ/a), so (3) gives

λ_P = (π/a)/[r sin(πθ/a)].  (7)

For a = π this is 1/y, the flat face, with n = A/y². For a = π/2 it is 2/(r sin 2θ) = r/(xy), and

n = (2εkT/q²)(1/x² + 1/y²).  (8)

On the diagonal, at a distance d from both faces, the density is twice the value A/d² at depth d below a single flat face. For d = 2 nm the two values are 1.67 × 10¹⁹ cm⁻³ and 8.36 × 10¹⁸ cm⁻³.

The sheet lies inside the quadrant formed by two of its faces. By the corollary of Problem 3, formula (8) is therefore a lower bound on the limiting density at every point of the sheet.

Close to the corner the bound becomes the density itself. To see this, map the rectangle onto the upper half-plane by a function g that sends the corner to 0 and is finite nearby. It is real on both edges, so Schwarz reflection in the two edges extends it to an even analytic function around the corner, with real coefficients:

g = c₁z² + c₂z⁴ + …, with c₁ > 0.

With k = c₂/c₁ this gives

|g′| = 2c₁r [1 + 2k(x² − y²) + …],
Im g = 2c₁xy [1 + 2k(x² − y²) + …],

where the dots stand for terms of order r⁴. The terms of order r² cancel in the quotient (3), so λ equals r/(xy) up to a relative change of order r⁴. So (8) is the limit as r → 0. It does not follow that (8) gives the density at the centre.

PROBLEM 6. Solve the wide sheet: a slab of thickness H with the same density n_s on both faces.

Solution. Let η be the distance from the mid-plane. The function

λ = β/cos(βη)

satisfies (1), because the second derivative of −ln cos(βη) is β²/cos²(βη). The condition at the faces fixes β:

β/cos(βH/2) = √(n_s/A), with 0 < β < π/H.  (9)

The left side rises from 0 to infinity over this range, so there is one root. The mid-plane density is Aβ², and as n_s grows without limit β tends to π/H. The slab limit is thus

n(mid-plane) = (2εkT/q²)(π/H)².  (10)

The conformal route agrees. With y measured from the lower face, g = exp(πz/H) maps the strip 0 < y < H onto the upper half-plane, and (3) gives λ_P = (π/H)/sin(πy/H), which equals π/H at y = H/2.

PROBLEM 7. Find λ_P at the centre of a rectangle of width W and thickness H.

Solution. The Schwarz-Christoffel formula maps the unit disc onto the rectangle. Take the four points ±exp(±iα) on the unit circle as the images of the corners, and set c = cos 2α. Then

F(t) = C ∫₀ᵗ dτ/√(1 − 2cτ² + τ⁴), with C > 0.

F is odd and has real coefficients, so t = 0 goes to the centre. There F′(0) = C, and (4) gives Cλ_P = 2. It remains to express C through the sides. The points t = 1 and t = i go to the midpoints of two adjacent sides, which means

W/2 = C ∫₀¹ dτ/√(1 − 2cτ² + τ⁴),
H/2 = C ∫₀¹ dτ/√(1 + 2cτ² + τ⁴).

Substitute τ = tan(φ/2) and let m = sin²α = (1 − c)/2. In the second integral

1 + 2cτ² + τ⁴ = (1 + τ²)² − 4mτ² = (1 + τ²)²(1 − m sin²φ),

and dτ = (1 + τ²) dφ/2. The integral becomes K(m)/2, where

K(m) = ∫₀^(π/2) dφ/√(1 − m sin²φ)

is the complete elliptic integral of the first kind with parameter m. Changing the sign of c replaces m by 1 − m, so the first integral is K(1 − m)/2. Therefore W = C K(1 − m), H = C K(m), and

λ_P(centre) = K(m)/(H/2), with K(1 − m)/K(m) = W/H.  (11)

K rises with m, so the ratio K(1 − m)/K(m) falls steadily from infinity to 0 as m goes from 0 to 1, and each shape has one m. For a very wide sheet m → 0 and K → π/2, which brings back the slab value π/H.

PROBLEM 8. Apply this to the centre of the silicon sheet in the question.

Solution. Here W/H = 4.00. The second equation in (11) has the root m = 5.58 × 10⁻⁵, and the first then gives λ_P = 0.314 nm⁻¹. From (6), the centre density at infinite gate drive is

n = (2εkT/q²)[K(m)/(H/2)]² = 3.30 × 10¹⁸ cm⁻³.

By (5) this is also a ceiling at every finite gate voltage.

How much do the two side faces matter? The slab formula (10) leaves them out, and the sheet exceeds it by a relative amount of 2.79 × 10⁻⁵. At the centre, the limit is set almost wholly by the thickness.

What does the corner formula say? The centre is at x = W/2, y = H/2, and (8) gives 1.42 × 10¹⁸ cm⁻³. This is a valid lower bound, but it takes account of two of the four faces.

How close does a finite drive come? Take an assumed surface density of at least 10²⁰ cm⁻³ all around the sheet. The slab solution with this n_s on its two faces is nowhere larger than n_s, and so does not exceed the actual density on any of the four faces. The comparison rule of Problem 4 then makes Aβ² a lower bound at the centre. Solving (9) for β gives

2.65 × 10¹⁸ cm⁻³ ≤ n(centre) ≤ 3.30 × 10¹⁸ cm⁻³.

At this drive the centre has reached at least 80.3 percent of its limit. Further gate voltage can still add charge near the surface, but it can raise the centre density by no more than the remaining gap.

The same numbers bound the potential. Since qψ/kT differs from ln n by a constant, the surface potential exceeds the centre potential by at least (kT/q) ln(n_s/n), taken with n at its ceiling. For the assumed surface density this is 88.2 mV.

Finally, the thickness dependence: if W and H are scaled together, m does not change, and by (11) the limiting centre density varies as 1/H². Halving both sides of the sheet raises its centre limit by a factor of 4.